# Single-trap threshold steps in a fin with a granular gate

## Model and claim

I want the threshold step that one trapped electron causes when the channel current is non-uniform, and the mean of that step over trap positions.

**Geometry.** I take an n-channel silicon fin of thickness $t_f$, height $H$ and length $L$. Each side wall carries an oxide of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$, covered by a TiN gate at voltage $V_G$. The oxide capacitance per area is $C_{ox}=\varepsilon_{ox}/t_{ox}$, and the gated width is $W=2H$. A point in the plane of the fin is $\mathbf r=(x,y)$, with the source at $x=0$, the drain at $x=L$ and $0\le y\le H$. Area integrals run over this rectangle.

**Electrostatics.** By weak inversion I mean that the mobile electrons obey Boltzmann statistics and are left out of Poisson's equation, which is then linear. I set edge effects aside by imposing zero normal electric field on the faces $x=0,L$ and $y=0,H$ of the whole stack. A change of $V_G$ then shifts the potential everywhere by the same amount.

I treat the fin as thin: conduction at $\mathbf r$ is governed by the potential averaged over the thickness. Up to a constant this average is $V_G-\theta(\mathbf r)$, which defines the local threshold $\theta$. I model the TiN as grains of differing work function and let the resulting $\theta$ be any bounded function.

**Transport.** With $q$ the elementary charge, $T$ the temperature and $v=k_BT/q$, the sheet conductance is

$$\sigma(\mathbf r)=\sigma_0\,e^{[V_G-\theta(\mathbf r)]/v},\tag{1}$$

where $\sigma_0$ is a constant. To first order in the drain bias $V_D$, the sheet current is $\mathbf J=-\sigma\nabla\varphi$, with $\varphi$ the electron quasi-Fermi potential. Current conservation gives

$$\nabla\cdot(\sigma\nabla\varphi)=0,\qquad \varphi(0,y)=0,\quad\varphi(L,y)=V_D,\tag{2}$$

with no current through $y=0,H$. By a percolation pattern I mean the current distribution that (2) gives for a particular $\theta$. The current entering at the drain is $I$, and $G=I/V_D$. The device threshold $V_T$ is the gate voltage at which $G$ reaches a fixed reference value within weak inversion.

**Trap.** The trap lies in one oxide at lateral position $\mathbf r_0$ and at distance $d$ from the gate; I put $\eta=d/t_{ox}$, with $0<\eta<1$. Capture adds a charge $-q$ and lowers the thickness-averaged potential by $u(\mathbf r|\mathbf r_0)$. I take $\sigma_0$ to be unaffected. With primes marking the filled trap, $\theta'=\theta+u$ and $\sigma'=\sigma e^{-u/v}$. The step is $\Delta V_T=V_T'-V_T$. Since the grains set boundary values of a linear problem, $u$ does not depend on them.

**Claim.** The local share of Joule dissipation, evaluated with the trap empty, is

$$w(\mathbf r)=\frac{\sigma|\nabla\varphi|^2}{IV_D}.\tag{3}$$

I denote by $S$ the part of $\Delta V_T$ that is of first order in $u$, and by a bar the average over uniformly distributed trap sites at fixed $\eta$. I will show that

$$S(\mathbf r_0)=\int u(\mathbf r|\mathbf r_0)\,w(\mathbf r)\,d^2r,\qquad\int w\,d^2r=1,\tag{4}$$

and that, for every percolation pattern,

$$\overline S=\frac{\eta\,q}{C_{ox}WL}.\tag{5}$$

As the trap plane approaches the silicon, $\eta\to1$ and $\overline S\to q/(C_{ox}WL)$.

## Route A: two minimum principles in the continuum

### A1. Normalisation

I multiply (2) by $\varphi$ and integrate by parts. The source contributes nothing because $\varphi=0$ there, and the insulating edges contribute nothing because no current crosses them. The drain term remains:

$$\int\sigma|\nabla\varphi|^2d^2r=IV_D=GV_D^2=\frac{I^2}{G}.\tag{6}$$

Thus $w$ is non-negative and integrates to 1. I write $\langle f\rangle=\int f\,w\,d^2r$ for the average that it defines.

### A2. The step as a conductance ratio

By (1), a change of $V_G$ multiplies $\sigma$ by the same factor at every point. The solution of (2) is unchanged, so $w$ is independent of $V_G$ and $G\propto e^{V_G/v}$. The same holds with the trap filled. Restoring the reference conductance after capture therefore requires $G'e^{\Delta V_T/v}=G$, or

$$\Delta V_T=v\ln\frac{G}{G'},\tag{7}$$

with both conductances taken at one gate voltage.

### A3. Trial potentials and trial currents

Let $\varphi+\chi$ be a trial potential with the correct contact values, so that $\chi$ vanishes on both contacts. Integration by parts with (2) gives $\int\sigma\nabla\varphi\cdot\nabla\chi\,d^2r=0$. Hence

$$\int\sigma|\nabla(\varphi+\chi)|^2d^2r=GV_D^2+\int\sigma|\nabla\chi|^2d^2r\ge GV_D^2.$$

This is Dirichlet's principle.

Next let $\mathbf J+\mathbf m$ be a trial current that is free of divergence, does not cross the insulating edges and carries the same total current $I$. The cross term is $\int\mathbf J\cdot\mathbf m/\sigma\,d^2r=-\int\nabla\cdot(\varphi\mathbf m)\,d^2r$. It equals $-V_D$ times the net outflow of $\mathbf m$ at the drain, which is zero. Hence

$$\int\frac{|\mathbf J+\mathbf m|^2}{\sigma}d^2r=\frac{I^2}{G}+\int\frac{|\mathbf m|^2}{\sigma}d^2r\ge\frac{I^2}{G}.$$

This is Thomson's principle.

### A4. Enclosing the step

I apply both principles to the fin with the trap filled, and use the fields of the empty state as trial fields. They are admissible because the conditions on trial fields do not involve the conductance. The trial potential $\varphi$ gives

$$G'V_D^2\le\int e^{-u/v}\sigma|\nabla\varphi|^2d^2r=GV_D^2\,\langle e^{-u/v}\rangle.$$

The trial current $\mathbf J$, for which $|\mathbf J|^2/\sigma=wI^2/G$, gives

$$\frac{I^2}{G'}\le\int e^{u/v}\frac{|\mathbf J|^2}{\sigma}d^2r=\frac{I^2}{G}\langle e^{u/v}\rangle.$$

Inserting these in (7), I obtain

$$-v\ln\langle e^{-u/v}\rangle\le\Delta V_T\le v\ln\langle e^{u/v}\rangle.\tag{8}$$

Now I replace $u$ by $\lambda u$ and expand in $\lambda$. The lower and upper bounds become

$$\lambda\langle u\rangle\mp\frac{\lambda^2}{2v}\left(\langle u^2\rangle-\langle u\rangle^2\right)+O(\lambda^3).$$

They share their linear term, so the step enclosed between them has that linear term too. Thus $S=\langle u\rangle$, which is (4).

### A5. What a weak trap means

By the maximum principle, a negative charge between grounded gates produces a potential that is nowhere positive, so $u\ge0$. The trap is a finite distance from the silicon, so $u$ has a finite maximum $u_m$ over all $\mathbf r$ and $\mathbf r_0$. I put $\alpha=u_m/v$. A convex function lies below its chord, which gives

$$e^{\pm u/v}\le1+\frac{u}{u_m}\left(e^{\pm\alpha}-1\right).$$

I average this with $w$, insert it in (8) and use $\ln(1+\xi)\le\xi$:

$$\frac{1-e^{-\alpha}}{\alpha}\,S\le\Delta V_T\le\frac{e^{\alpha}-1}{\alpha}\,S.\tag{9}$$

Both factors tend to 1 as $\alpha\to0$. The condition $u_m\ll k_BT/q$ is therefore sufficient for $S$ to represent the step, however uneven $w$ is. Because (9) is linear in $S$, it also holds between the site averages.

### A6. The average over sites

Mirror-image traps on the two walls give the same $u$, so I need to average over $\mathbf r_0$ alone. Since $w$ belongs to the empty state, it does not depend on $\mathbf r_0$, and I can exchange the integrations:

$$\overline S=\frac1{HL}\int w(\mathbf r)\,c(\mathbf r)\,d^2r,\qquad c(\mathbf r)=\int u(\mathbf r|\mathbf r_0)\,d^2r_0.\tag{10}$$

By superposition, $n_tc$ is the threshold change due to a uniform sheet of filled traps of areal density $n_t$ in one oxide. With zero normal field on the lateral faces, this is a one-dimensional problem.

I add the mirror sheet in the other oxide, which doubles the thickness-averaged response. By symmetry the field now vanishes on the mid-plane of the fin, and by Gauss's law it vanishes everywhere between the two sheets. The flux of each sheet goes to its own gate, through a field of magnitude $qn_t/\varepsilon_{ox}$ over the distance $d$. The whole fin is lowered in potential by $qn_td/\varepsilon_{ox}$. Halving this gives

$$c=\frac{qd}{2\varepsilon_{ox}}=\frac{\eta q}{2C_{ox}}.\tag{11}$$

This constant comes out of the integral in (10), and the remaining integral of $w$ is 1. With $W=2H$, the result is (5).

## Route B: counting spanning trees in a network

### B1. The network

I divide the fin into $M$ square cells of side $\ell$, so that $M\ell^2=HL$. Cell $i$ has a uniform threshold $\theta_i$ and a conductance $\sigma_i$ given by (1). I put a node at every corner, and each cell contributes a bond of conductance $\sigma_i/2$ along each of its four sides. A single cell then conducts $\sigma_i$ between opposite sides, as a square of the sheet does. Bonds from adjacent cells lie in parallel and are counted separately.

I merge the nodes on the source edge into one grounded node and those on the drain edge into one node $D$, dropping bonds with both ends on one contact. There remain $N$ ungrounded nodes, including $D$.

For bond $b$, with conductance $g_b$, let $\mathbf a_b$ be the $N$-component vector with $+1$ at one end and $-1$ at the other, any source entry being omitted. Let $\boldsymbol\delta_D$ be the unit vector at the drain. Kirchhoff's current law for the node potentials $\boldsymbol\varphi$ reads

$$K\boldsymbol\varphi=I\boldsymbol\delta_D,\qquad K=\sum_bg_b\,\mathbf a_b\mathbf a_b^{\mathsf T}.$$

The network is connected and all $g_b$ are positive, so the symmetric matrix $K$ is invertible. With $\mathbf k=K^{-1}\boldsymbol\delta_D$, the potentials are $I\mathbf k$ and the resistance is $R=k_D$. If $K_0$ is $K$ with the drain row and column removed, Cramer's rule gives

$$G=\frac1R=\frac{\det K}{\det K_0}.\tag{12}$$

### B2. Two families of trees

A spanning tree is a set of bonds that connects all nodes and contains no loop. Kirchhoff's matrix-tree theorem states that, for a connected network with one node grounded,

$$\det K=\sum_{\mathcal T}\prod_{b\in\mathcal T}g_b,$$

where $\mathcal T$ runs over the spanning trees. I call these trees family 1. The network has $N+1$ nodes, so each of them has $N$ bonds.

The matrix $K_0$ belongs to the network in which the drain is merged with the source. Its determinant is the corresponding sum over the spanning trees of that network, which I call family 2. With one node fewer, each has $N-1$ bonds.

Every bond carries the factor $e^{V_G/v}$. The numerator of (12) contains it $N$ times and the denominator $N-1$ times. Thus $G\propto e^{V_G/v}$ and $\Delta V_T=v\ln(G/G')$, this time by counting.

### B3. The step and the sum of the weights

Within each family I give a tree a probability proportional to its product of conductances, and write $E_1$ and $E_2$ for the two expectation values. Filling the trap multiplies $g_b$ by $e^{-u_b/v}$, where $u_b$ is the threshold change in the cell that owns the bond. The product for a tree is multiplied by $e^{-U/v}$, with $U=\sum_{b\in\mathcal T}u_b$. Equation (12) then gives

$$\Delta V_T=-v\ln E_1\!\left[e^{-U/v}\right]+v\ln E_2\!\left[e^{-U/v}\right].$$

These are finite sums of exponentials, so I can expand them in $u$. The first-order term is

$$S=E_1[U]-E_2[U]=\sum_b\left(p_b^{(1)}-p_b^{(2)}\right)u_b,\tag{13}$$

where $p_b^{(1)}$ and $p_b^{(2)}$ are the probabilities that a tree of each family contains bond $b$. Summing such a probability over all bonds counts the bonds in a tree. Therefore

$$\sum_b\left(p_b^{(1)}-p_b^{(2)}\right)=N-(N-1)=1.\tag{14}$$

The conductances have dropped out of this sum, and the grain pattern with them.

### B4. The weights are dissipation shares

Each tree product contains $g_b$ once or not at all, so $p_b^{(1)}=\partial\ln\det K/\partial\ln g_b$, and likewise for family 2 with $K_0$. Jacobi's formula for the derivative of a determinant gives

$$p_b^{(1)}=g_b\,\mathbf a_b^{\mathsf T}K^{-1}\mathbf a_b,\qquad p_b^{(2)}=g_b\,\mathbf a_b^{\mathsf T}Q\,\mathbf a_b,$$

where $Q$ is $K_0^{-1}$ padded with a zero row and column at $D$.

To find $K^{-1}-Q$, I inject an arbitrary vector of currents $\mathbf s$. The potentials are $K^{-1}\mathbf s$ with the drain floating and $Q\mathbf s$ with the drain grounded. Their difference obeys Kirchhoff's law with no injection at any ungrounded node other than $D$, so it is a multiple of $\mathbf k$. Its value at $D$ is $\boldsymbol\delta_D^{\mathsf T}K^{-1}\mathbf s$, which equals $\mathbf k^{\mathsf T}\mathbf s$ because $K$ is symmetric. The multiple is thus $\mathbf k^{\mathsf T}\mathbf s/R$, and $K^{-1}-Q=\mathbf k\mathbf k^{\mathsf T}/R$. It follows that

$$p_b^{(1)}-p_b^{(2)}=\frac{g_b(\mathbf a_b^{\mathsf T}\mathbf k)^2}{R}=\frac{g_b(\mathbf a_b^{\mathsf T}\boldsymbol\varphi)^2}{I^2R}.\tag{15}$$

The last numerator is the power dissipated in bond $b$, and the denominator is the power supplied. I add the shares of the bonds of cell $i$ to get its share $w_i$. Equations (13) and (14) become $S=\sum_iw_iu_i$ and $\sum_iw_i=1$, the network form of (4).

### B5. The average from a capacitance matrix

I make the silicon of each cell one electrostatic node. It is coupled to the two gates by $C_g=2C_{ox}\ell^2$ and to its neighbours by lateral capacitors. Their matrix $\Lambda$ has zero row sums, because equal potentials put no charge on them.

A trap in cell $j$ is an extra node that divides one oxide capacitor into $\varepsilon_{ox}\ell^2/d$ towards the gate and $\varepsilon_{ox}\ell^2/(t_{ox}-d)$ towards the silicon. Eliminating this node restores the series capacitance and assigns to the silicon node the fraction

$$\frac{1/(t_{ox}-d)}{1/d+1/(t_{ox}-d)}=\eta$$

of the trapped charge. With $\mathbb 1$ the identity matrix, the threshold change in cell $i$ is

$$u_{ij}=\eta q\left[(C_g\mathbb 1+\Lambda)^{-1}\right]_{ij}.\tag{16}$$

The constant vector is an eigenvector of $C_g\mathbb 1+\Lambda$ with eigenvalue $C_g$. Hence $\sum_ju_{ij}=\eta q/C_g$ for every $i$, whatever the lateral capacitors are. The mean over the $M$ sites is

$$\overline S=\frac1M\sum_iw_i\sum_ju_{ij}=\frac{\eta q}{MC_g}=\frac{\eta q}{2C_{ox}HL},$$

which is again (5).

## The two routes on one network

The arguments of A3 to A5 carry over to the network with sums over bonds in place of integrals, the cross terms vanishing by Kirchhoff's law. I can therefore set the bounds of route A beside the steps of route B.

I take a model fin of six cells, one per grain, with assumed values $\ell$ = 10 nm, $t_f$ = 6 nm, $t_{ox}$ = 1 nm, oxide dielectric constant 4 and $\eta$ = 0.5. Cells 1, 2, 3 form the lower row from source to drain and cells 4, 5, 6 the upper row, so $L$ = 30 nm and $W$ = 40 nm. The lateral capacitance between adjacent cells is $\varepsilon_{Si}t_f$, with the silicon dielectric constant 11.7 (compiled value, Ioffe Institute). The results below are those of this model.

Cells 3 and 4 have a threshold higher than the rest by an assumed 100 mV. At 300 K, where $v$ = 25.9 mV, this multiplies their conductance by 0.0209. The other four cells form a bent path from source to drain. A half-turn maps the pattern onto itself, so the cells fall into three equivalent pairs.

I compute $u_{ij}$ from (16), $w_i$ from (15) and the bounds from (8). For $\Delta V_T$ I solve the network again with the trap filled. The last four columns are in mV.

| Trap cell | $w_i$ per cell | $S$ | Lower bound | $\Delta V_T$ | Upper bound |
|---|---|---|---|---|---|
| 1 or 6 | 0.358 | 3.60 | 3.21 | 3.97 | 4.02 |
| 2 or 5 | 0.129 | 1.54 | 1.39 | 1.54 | 1.72 |
| 3 or 4 | 0.0132 | 0.511 | 0.489 | 0.495 | 0.538 |

The first-order steps in the first and last rows differ by a factor of 7.05. The mean of $S$ over the six sites is 1.88 mV, and (5) gives 1.88 mV.

The largest local change is $u_m$ = 9.73 mV, so $\alpha$ = 0.376. By (9), the mean of $\Delta V_T$ must lie between 0.833 and 1.21 times $\overline S$. Its computed value is 2.00 mV, or 1.06 times $\overline S$.

## What each route assumes

### Premises of route A

Route A needs a local, scalar sheet conductance that is positive and bounded, so that the two quadratic forms have the minima found in A3. It needs a bounded $u$ for the expansion in A4 and a non-negative $u$ for (9). Its electrostatics is that of continuous, laterally uniform layers with mirror symmetry about the mid-plane. It places no condition on the size of the grains relative to the extent of $u$, and its bounds hold at finite trap strength.

### Premises of route B

Route B needs a finite connected network with positive bond conductances, each the same in both directions. That symmetry enters in B4, where the tree weights become dissipation shares. The count (14) uses neither a minimum principle nor the energy balance, and it does not require a regular or planar network. The electrostatics is lumped, with the same $C_g$ in each cell. The result holds at every cell size; reading it as a statement about the continuum takes the further premise that the network solution converges as $\ell\to0$.

### Premises they share

**A uniform logarithmic slope.** Both routes use (1). If instead $\sigma_i$ is some other increasing function of $V_G-\theta_i$, I define $\gamma_i=\partial\ln\sigma_i/\partial V_G$. Equation (15) still gives $\partial\ln G/\partial\ln\sigma_i=w_i$, so holding $G$ fixed requires $\sum_iw_i\gamma_i(S-u_i)=0$, or

$$S=\frac{\sum_iw_i\gamma_iu_i}{\sum_iw_i\gamma_i}.$$

Weak inversion makes every $\gamma_i$ equal to $1/v$, and this reduces the weight to the dissipation share.

**Small drain bias.** At finite bias, Boltzmann statistics give $\mathbf J=-\sigma e^{-\varphi/v}\nabla\varphi=-\sigma\nabla\Phi$, with $\Phi=v(1-e^{-\varphi/v})$. Under my electrostatic premises $\Phi$ solves (2) with a rescaled drain value, so the steps are unchanged. The dissipation density, however, becomes $e^{\varphi/v}\sigma|\nabla\Phi|^2$. The condition $V_D\ll v$ is what makes it proportional to $w$.

**No loss at the edges.** Equation (11) rests on the zero-field faces, and the zero row sums of $\Lambda$ are their network form. Suppose I keep (1) but let $c$ lie anywhere between zero and the value (11) in a border zone that carries a share $w_B$ of the dissipation. Then (10) puts $\overline S$ between $1-w_B$ and 1 times the value (5), and the mean can depend on the pattern.

**Uniform trap sites.** Both averages give every site the same probability, independently of the grains. In the six-cell model, traps confined to the two high-threshold cells would have a mean first-order step of 0.511 mV instead of 1.88 mV. If the depth is also random and independent of the lateral position, the linearity of (5) in $\eta$ lets me replace $\eta$ by its mean.